# Double-obstacle interface of finite width

## 1. Premises and conventions

Two phases, silicon and its oxide, meet at a planar interface. The coordinate $x$ runs along the interface normal, from silicon to oxide.

- $\phi(x)$ is the phase fraction of silicon, and $1-\phi(x)$ is that of the oxide. No third phase is present.
- The fraction is confined: $0\le\phi\le1$.
- Far away the phases are pure: $\phi\to1$ for $x\to-\infty$ and $\phi\to0$ for $x\to+\infty$.
- Admissible profiles are continuous, with a piecewise continuous derivative.
- The two bulk phases have equal free energy density, taken as zero. There is no driving force, and no elastic or electric term.

The energy per unit area is

$$F[\phi]=\int_{-\infty}^{\infty} f\,dx,\qquad f=\frac{\varepsilon^2}{2}\,\phi'^2+W\phi(1-\phi),\qquad \varepsilon>0,\; W>0. \tag{1}$$

Here $W$ is an energy per volume and $\varepsilon^2$ an energy per length; $\varepsilon$ is not a permittivity. The prime means $d/dx$. Since pure phases contribute nothing to (1), $F$ is an excess energy. The interface energy $\sigma$ is its minimum over the admissible profiles.

The potential $W\phi(1-\phi)$ together with the two walls at $\phi=0$ and $\phi=1$ is the double obstacle.

**Claim.** Up to a shift along $x$, the minimiser is

$$\phi(x)=\tfrac12\left[1-\sin\frac{\pi x}{\eta}\right]\quad\text{for } |x|<\frac{\eta}{2},$$

with $\phi=1$ to the left and $\phi=0$ to the right of this zone, and

$$\eta=\frac{\pi\varepsilon}{\sqrt{2W}},\qquad \sigma=\frac{\pi\varepsilon\sqrt{2W}}{8}.$$

Route: sections 2 to 4 find the profile and its energy from stationarity. Section 5 proves that no admissible profile has less energy.

## 2. Conditions on a minimiser

Replace $\phi$ by $\phi+t\,\delta\phi$ with small $t>0$, where $\delta\phi$ vanishes outside a bounded interval. To first order in $t$ the energy changes by $t\,\delta F$, with

$$\delta F=\int\left[\varepsilon^2\phi'\,\delta\phi'+W(1-2\phi)\,\delta\phi\right]dx. \tag{2}$$

A minimiser needs $\delta F\ge0$ for every variation that respects $0\le\phi\le1$.

**Inside the transition zone.** Where $0<\phi<1$, both $\delta\phi$ and $-\delta\phi$ are allowed for small $t$. Hence $\delta F=0$, and the du Bois-Reymond lemma gives

$$\varepsilon^2\phi''=W(1-2\phi). \tag{3}$$

**On a plateau.** Where $\phi=0$ on an interval, only $\delta\phi\ge0$ is allowed. There $\phi'=0$, so the integrand of (2) is $W\delta\phi\ge0$. Where $\phi=1$, only $\delta\phi\le0$ is allowed, and the integrand is $-W\delta\phi\ge0$. Plateaus therefore satisfy the condition without satisfying (3): the potential has a non-zero slope at each end, and the constraint balances it.

**At a contact point.** Let $\phi(b)=0$. Because $\phi\ge0$ on both sides, the one-sided slopes obey

$$\phi'(b^-)\le0\le\phi'(b^+). \tag{4}$$

Take for $\delta\phi$ a triangle of height 1 centred at $b$, with half-width $d$. Its slope is $1/d$ on the left and $-1/d$ on the right. As $d\to0$, the potential term of (2) vanishes and the gradient term tends to

$$\varepsilon^2\left[\phi'(b^-)-\phi'(b^+)\right]\ge0. \tag{5}$$

Conditions (4) and (5) together force $\phi'(b^-)=\phi'(b^+)=0$. At a contact with $\phi=1$ all signs are reversed, and both slopes vanish again. The profile thus meets each obstacle with zero slope.

## 3. The profile

Define

$$k=\frac{\sqrt{2W}}{\varepsilon},\qquad u=\phi-\tfrac12 .$$

Equation (3) becomes linear:

$$u''=-k^2u. \tag{6}$$

Multiply (6) by $2u'/k^2$ and integrate:

$$u^2+\frac{u'^2}{k^2}=A^2, \tag{7}$$

with $A$ constant throughout the zone. The solutions are sinusoids of amplitude $A$.

**The zone is bounded.** On an unbounded zone, $u$ would be a sinusoid or zero for all large $|x|$. It would not tend to $\pm\frac12$, which contradicts the far-field conditions. So each zone ends at two contact points.

**The amplitude is fixed.** At a contact point $u=\pm\frac12$ and $u'=0$. Equation (7) gives $A=\frac12$.

**The length is fixed.** A sinusoid of amplitude $\frac12$ reaches $+\frac12$ and $-\frac12$ alternately, at spacing $\pi/k$. Each zone therefore links one pure phase to the other over the length

$$\boxed{\;\eta=\frac{\pi}{k}=\frac{\pi\varepsilon}{\sqrt{2W}}\;} \tag{8}$$

Put the origin where $\phi=\frac12$. For a zone that falls from 1 to 0,

$$\boxed{\;\phi(x)=\tfrac12\left[1-\sin\frac{\pi x}{\eta}\right],\qquad |x|<\frac{\eta}{2}\;} \tag{9}$$

**Check by substitution.** The second derivative of (9) is $\phi''=\frac12k^2\sin kx$. The right side of (3), divided by $\varepsilon^2$, is $(W/\varepsilon^2)\sin kx$. They agree because $k^2=2W/\varepsilon^2$.

**Equal shares.** With $A=\frac12$, equation (7) reads $\phi'^2=k^2\left(\frac14-u^2\right)=k^2\phi(1-\phi)$. Multiplication by $\varepsilon^2/2$ gives

$$\frac{\varepsilon^2}{2}\phi'^2=W\phi(1-\phi). \tag{10}$$

Gradient and potential terms are equal at every point of the profile.

## 4. The interface energy

From (9), $\phi(1-\phi)=\frac14\cos^2(\pi x/\eta)$. By (10) the total density is twice the potential term:

$$f=\frac W2\cos^2\frac{\pi x}{\eta}. \tag{11}$$

The mean of $\cos^2$ over the zone is $\frac12$, so

$$\sigma=\frac W2\cdot\frac{\eta}{2}=\frac{W\eta}{4}. \tag{12}$$

Half of this, $W\eta/8$, comes from each term of $f$. Insert (8):

$$\boxed{\;\sigma=\frac W4\cdot\frac{\pi\varepsilon}{\sqrt{2W}}=\frac{\pi\varepsilon\sqrt{2W}}{8}\;} \tag{13}$$

A stationary profile with further zones costs the amount (13) for each zone. The far-field conditions require at least one zone, so the single zone has the least energy among stationary profiles.

## 5. Proof that this is the minimum

Stationarity alone does not prove a minimum. The following bound covers every admissible profile.

**Step 1.** For real $p$ and $q$, $p^2+q^2\ge2|pq|$. Take $p=\varepsilon\phi'/\sqrt2$ and $q=\sqrt{W\phi(1-\phi)}$:

$$f\ge\varepsilon\sqrt{2W}\,\sqrt{\phi(1-\phi)}\;|\phi'|. \tag{14}$$

**Step 2.** Since $|\phi'|\ge-\phi'$, integration over $x$ and a change of variable give

$$F\ge\varepsilon\sqrt{2W}\int_{-\infty}^{\infty}\sqrt{\phi(1-\phi)}\,(-\phi')\,dx=\varepsilon\sqrt{2W}\int_0^1\sqrt{s(1-s)}\,ds. \tag{15}$$

The change of variable uses only the end values of $\phi$; the profile need not be monotonic.

**Step 3.** The curve $\sqrt{s(1-s)}$ is a semicircle of radius $\frac12$. Its area is $\pi/8$. Hence

$$F\ge\frac{\pi\varepsilon\sqrt{2W}}{8}. \tag{16}$$

Profile (9) attains this value by (13), so it is a minimiser.

**Step 4: uniqueness.** Equality in (16) requires equality in both steps, except at breaks of the derivative:

$$\phi'=-k\sqrt{\phi(1-\phi)}. \tag{17}$$

Then $\phi$ never increases, and the points with $0<\phi<1$ form one interval. On it, define $\theta=\arcsin(1-2\phi)$. Since $d\theta/d\phi=-1/\sqrt{\phi(1-\phi)}$, equation (17) becomes $\theta'=k$. The angle runs from $-\pi/2$ to $\pi/2$ at a constant rate, which reproduces (8) and (9) up to a shift of $x$.

**Trial profile as a check.** A linear ramp of width $L$ has energy

$$F_{\rm ramp}=\frac{\varepsilon^2}{2L}+\frac{WL}{6}.$$

Its minimum over $L$ lies at $L=\sqrt3\,\varepsilon/\sqrt W$ and equals $\varepsilon\sqrt{W/3}$. This is 1.040 times $\sigma$, above the bound as (16) demands.

## 6. Model parameters from energy and width

If $\sigma$ and $\eta$ are prescribed, $W$ and $\varepsilon^2$ follow. Equation (12) gives $W$ directly. Equation (8) gives $\varepsilon^2=2W\eta^2/\pi^2$. Thus

$$\boxed{\;W=\frac{4\sigma}{\eta},\qquad \varepsilon^2=\frac{8\sigma\eta}{\pi^2}\;} \tag{18}$$

At fixed $\sigma$, doubling $\eta$ halves $W$ and doubles $\varepsilon^2$. The width can be changed without changing the interface energy.

**Multiphase form.** Write $\phi_1=\phi$ for silicon and $\phi_2=1-\phi$ for oxide. Then $\phi_1'\phi_2'=-\phi'^2$, and inserting (18) in (1) gives the pair term

$$f=\frac{4\sigma}{\eta}\left[-\frac{\eta^2}{\pi^2}\,\phi_1'\phi_2'+\phi_1\phi_2\right]. \tag{19}$$

The minus sign makes the gradient contribution positive, because one fraction falls where the other rises.

**Three measures of the profile.**

- The steepest slope is at the centre: $|\phi'(0)|=\pi/(2\eta)$.
- The fraction falls from $9/10$ to $1/10$ between $\sin(\pi x/\eta)=-4/5$ and $+4/5$, a distance $(2\eta/\pi)\arcsin(4/5)$.
- The sine in (9) is odd, so $\int_{-\eta/2}^{\eta/2}\phi\,dx=\eta/2$. A sharp interface at $x=0$ contains the same amount of silicon phase.

## 7. Energy of the profile on a grid

Divide the zone into $N\ge2$ cells of size $\Delta=\eta/N$, and sample (9) at the cell centres. With

$$a=\frac{\pi}{2N},\qquad \theta_j=(2j-1)a-\frac{\pi}{2},\qquad \phi_j=\tfrac12(1-\sin\theta_j),\qquad j=1,\dots,N,$$

and $\phi_0=1$, $\phi_{N+1}=0$ in the neighbouring cells, define the grid energy

$$\sigma_N=\Delta\sum_{j=1}^{N}W\phi_j(1-\phi_j)+\frac{\varepsilon^2}{2\Delta}\sum_{j=0}^{N}(\phi_{j+1}-\phi_j)^2. \tag{20}$$

**Potential sum.** The angles $2\theta_j$ are equally spaced around a full circle, so $\sum\cos2\theta_j=0$ and $\sum\cos^2\theta_j=N/2$. The first sum in (20) contributes $\Delta WN/8=W\eta/8=\sigma/2$.

**Inner differences.** For $1\le j\le N-1$, the sine difference formula gives

$$\phi_{j+1}-\phi_j=-\sin a\,\cos\left(\theta_j+a\right),\qquad \theta_j+a=\frac{\pi j}{N}-\frac{\pi}{2}.$$

The value $j=0$ would add a zero cosine, so the same circle argument gives a sum of squares $\frac N2\sin^2a$.

**Outer differences.** The first cell has $\phi_1=\frac12(1+\cos a)$. Its difference from 1 is $\frac12(1-\cos a)$ in magnitude, and the last cell differs from 0 by the same amount. The two squares add to $\frac12(1-\cos a)^2$.

By (18) the prefactor is $\varepsilon^2/(2\Delta)=4\sigma N/\pi^2$. With $N=\pi/(2a)$ the terms combine to

$$\sigma_N=\frac{\sigma}{2}\left[1+\frac{\sin^2a}{a^2}+\frac{2(1-\cos a)^2}{\pi a}\right]. \tag{21}$$

For $N\to\infty$, $a\to0$ and the bracket tends to 2, so $\sigma_N\to\sigma$.

## 8. Illustration: a model Si–SiO$_2$ interface

Take an assumed interface energy $\sigma=$ 0.5 J/m$^2$ and an assumed numerical width $\eta=$ 2 nm. The results below belong to this model. Use $N=$ 8 cells across the zone.

**Parameters.** Equation (18) gives

- $W=4\sigma/\eta=$ 1.00 × 10⁹ J/m$^3$,
- $\varepsilon^2=8\sigma\eta/\pi^2=$ 8.11 × 10⁻¹⁰ J/m.

**Profile.** The central slope has magnitude 0.785 nm$^{-1}$. The fall from $9/10$ to $1/10$ takes 1.18 nm. Equations (9) and (11) give these values:

| $x$ (nm) | silicon fraction $\phi$ | $f$ (J/m$^3$) |
|---|---|---|
| −0.500 | 0.854 | 2.50 × 10⁸ |
| 0 | 1/2 | 5.00 × 10⁸ |
| 0.500 | 0.146 | 2.50 × 10⁸ |

**Energy check.** Numerical integration of $f$ across the zone returns 0.500 J/m$^2$, the prescribed interface energy.

**Grid.** The cell size is $\Delta=$ 0.250 nm. Equation (21) gives $\sigma_N=$ 0.4971 J/m$^2$, which is 0.58 percent below $\sigma$.